# The carbon monoxide limit in carbothermal nitridation of silica

Silica can be turned into silicon nitride by heating it with carbon in nitrogen. The carbon removes oxygen as carbon monoxide, and nitrogen takes its place. If too much carbon monoxide collects around the solids, the reaction stops and then reverses. The problem is to find the pressure at which this happens, how it depends on the nitrogen pressure, and what the answer says about the solid that is finally obtained.

Unless a part says otherwise, the temperature \(T\) is fixed, the gases are ideal, and each solid is a pure phase with unit activity. Pressures are partial pressures at the surface of the reacting solids. With the standard pressure \(p^\circ=1\) bar, define the pure numbers

\[
x=\frac{p_{\mathrm{N_2}}}{p^\circ},\qquad y=\frac{p_{\mathrm{CO}}}{p^\circ}.
\]

**(a) Balance the reaction that forms one mole of Si3N4 from SiO2, C and N2, with CO as the other product. Explain the ratio of CO to N2 by counting electrons.**

*Solution.* Write the reaction with unknown coefficients:

\[
a\,\mathrm{SiO_2}+b\,\mathrm{C}+c\,\mathrm{N_2}\rightarrow \mathrm{Si_3N_4}+d\,\mathrm{CO}.
\]

Silicon gives \(a=3\). Nitrogen gives \(2c=4\), so \(c=2\). Oxygen gives \(d=2a=6\), and carbon gives \(b=d=6\). Hence

\[
3\,\mathrm{SiO_2}+6\,\mathrm{C}+2\,\mathrm{N_2}\rightarrow \mathrm{Si_3N_4}+6\,\mathrm{CO}. \tag{1}
\]

Three CO molecules form for each N2 consumed. In formal ionic charges, silicon is \(+4\) on both sides, so it neither gains nor loses electrons. The exchange is

\[
\mathrm{N_2}+6e^-\rightarrow 2\,\mathrm{N^{3-}},\qquad
\mathrm{C}+\mathrm{O^{2-}}\rightarrow \mathrm{CO}+2e^- .
\]

One N2 needs six electrons and each CO formed releases two, which gives the ratio 3:1. The argument uses only the charges of the ions and the fact that silicon stays at \(+4\). It therefore holds for any step that replaces oxide by nitride in this way, a fact needed in part (g).

**(b) Find the condition on \(y\) for reaction (1) to have a driving force, and from it the highest permitted CO pressure.**

*Solution.* Let \(\xi\) be the extent of reaction in moles of Si3N4 formed. At fixed temperature and total pressure, a spontaneous change lowers the Gibbs energy \(G\). Since \(dG=\sum_i\mu_i\,dn_i\) and the amounts change in the proportions of (1),

\[
\Delta G\equiv\frac{dG}{d\xi}
=\mu_{\mathrm{Si_3N_4}}+6\mu_{\mathrm{CO}}
-3\mu_{\mathrm{SiO_2}}-6\mu_{\mathrm{C}}-2\mu_{\mathrm{N_2}} .
\]

For a pure solid \(\mu=\mu^\circ\), if the small effect of pressure on solids is neglected. For an ideal gas \(\mu=\mu^\circ+RT\ln(p/p^\circ)\). Collecting the standard terms into \(\Delta G^\circ\) leaves

\[
\Delta G=\Delta G^\circ+6RT\ln y-2RT\ln x. \tag{2}
\]

The CO term is positive because CO is a product; the nitrogen term is negative because N2 is consumed. At fixed \(x\) and \(T\),

\[
\frac{\partial\Delta G}{\partial y}=\frac{6RT}{y}>0 ,
\]

and \(\Delta G\) runs from \(-\infty\) as \(y\to0\) to \(+\infty\) as \(y\to\infty\). It thus vanishes at one value \(y_{\max}\). Below this value the reaction has a driving force forward; above it, backward. Setting (2) to zero and dividing by \(6RT\),

\[
\ln y_{\max}=-\frac{\Delta G^\circ}{6RT}+\frac13\ln x .
\]

With the equilibrium constant \(K=e^{-\Delta G^\circ/RT}\) and \(k=K^{1/6}\), this becomes

\[
y_{\max}=k\,x^{1/3},\qquad
\frac{p_{\mathrm{CO,max}}}{p^\circ}=K^{1/6}\left(\frac{p_{\mathrm{N_2}}}{p^\circ}\right)^{1/3}. \tag{3}
\]

The exponent is the ratio of N2 consumed to CO formed, \(2/6\). It does not depend on the energies, which enter through \(k\) alone.

Two limits show the meaning. In nitrogen free of CO, reaction (1) has a forward driving force at any temperature, even where \(\Delta G^\circ>0\). In gas free of nitrogen, \(y_{\max}=0\), and no CO pressure permits the reaction. Formula (3) gives a direction and not a rate: a reaction that is permitted may still be too slow to observe.

**(c) Take \(\Delta H^\circ=1270\) kJ/mol and \(\Delta S^\circ=700\) J/(mol K), both constant over the range used. Find the CO limit at 1650 K for nitrogen pressures of 1 and 8 bar, and its sensitivity to temperature.**

*Solution.* These are round model values of roughly the size that belongs to silica nitridation. The standard Gibbs energy is

\[
\Delta G^\circ=\Delta H^\circ-T\Delta S^\circ
=1270-1650\times0.700=115\ \mathrm{kJ/mol}.
\]

With \(RT=13.719\) kJ/mol,

\[
\ln K=-\frac{115}{13.719}=-8.383,\qquad
k=e^{-8.383/6}=0.247 .
\]

At 1 bar of nitrogen the limit is 0.247 bar, or 185 Torr. At 8 bar it is \(0.247\times8^{1/3}\), which is 0.495 bar, or 371 Torr. At fixed temperature, eight times the nitrogen pressure buys a factor of two in permitted CO.

For the temperature dependence at fixed \(x\), write

\[
\ln y_{\max}=-\frac{\Delta H^\circ}{6RT}+\frac{\Delta S^\circ}{6R}+\frac13\ln x,
\qquad
\frac{\partial\ln y_{\max}}{\partial T}=\frac{\Delta H^\circ}{6RT^2}.
\]

At 1650 K the derivative is \(1270/(6\times13.719\times1650)=0.0094\) per kelvin, or about 0.9 % per kelvin. At 1 bar of nitrogen the limit is 0.153 bar at 1600 K and 0.389 bar at 1700 K. In this model, heating from 1600 to 1700 K raises the limit by a factor of about 2.5, more than the eightfold rise in nitrogen pressure does at 1650 K.

**(d) How does (3) change when the solids do not have unit activity?**

*Solution.* A solid component with activity \(a_i\) has \(\mu_i=\mu_i^\circ+RT\ln a_i\). Equation (2) gains the terms

\[
RT\left(\ln a_{\mathrm{Si_3N_4}}-3\ln a_{\mathrm{SiO_2}}-6\ln a_{\mathrm{C}}\right).
\]

Setting the sum to zero and dividing by \(6RT\) as before gives

\[
y_{\max}=k\left(\frac{a_{\mathrm{SiO_2}}^{3}\,a_{\mathrm C}^{6}}{a_{\mathrm{Si_3N_4}}}\right)^{1/6}x^{1/3}. \tag{4}
\]

Activities that stay constant while \(x\) is varied change the prefactor and leave the exponent at one third. If silica is dissolved in a silicate melt with activity 0.5, and the other activities are one, the limit is multiplied by \(0.5^{3/6}=0.707\). If an activity itself changes with nitrogen pressure, the measured slope need no longer be one third.

**(e) A closed reactor holds all the solids of reaction (1), with N2 and CO as the gases, at a fixed total pressure \(P\). Find the equilibrium CO pressure. Does it scale as \(P^{1/3}\)?**

*Solution.* Let \(z=P/p^\circ=x+y\). At equilibrium (3) holds, so \(x=(y/k)^3\), and

\[
y+\left(\frac{y}{k}\right)^3=z. \tag{5}
\]

The left side rises steadily with \(y\), so there is one positive solution. To find how it varies with \(z\), differentiate and use \((y/k)^3=x\):

\[
\frac{dz}{dy}=1+\frac{3y^2}{k^3}=1+\frac{3x}{y},
\qquad
\frac{d\ln z}{d\ln y}=\frac{y}{z}\left(1+\frac{3x}{y}\right)=\frac{y+3x}{z}.
\]

With the CO fraction \(f=y/z\), and \(x/z=1-f\), the right side is \(3-2f\). Hence

\[
\frac{d\ln y}{d\ln z}=\frac{1}{3-2f}. \tag{6}
\]

The exponent in total pressure tends to \(1/3\) when the gas is nearly all nitrogen, and is larger otherwise.

The equilibrium can also be found without formula (3), from the same \(\Delta G^\circ\), by minimizing the total Gibbs energy numerically with respect to \(\xi\). At 1650 K this gives:

- for a total of 1 bar, 0.773 bar of N2 and 0.227 bar of CO;
- for a total of 8 bar, 7.516 bar of N2 and 0.484 bar of CO.

The CO pressure rises by a factor of 2.13, not 2. Equation (6) explains the difference: the local exponent is \(1/(3-0.454)=0.39\) at 1 bar, where \(f=0.227\), and 0.35 at 8 bar, where \(f=0.061\). A straight line fitted to \(\ln y\) against \(\ln z\) at 1, 2, 4, 8 and 16 bar has slope 0.359. The same equilibrium states, plotted against the partial pressure of nitrogen, have slope 0.333. At these total pressures, an experiment that is to show the cube root should therefore use the nitrogen partial pressure as its variable. The distinction fades when the gas is nearly all nitrogen.

**(f) Carbon can also turn the nitride into silicon carbide. When is the nitride stable against this, and what happens to the CO limit when it is not?**

*Solution.* The competing reaction is

\[
\mathrm{Si_3N_4}+3\,\mathrm C\rightarrow3\,\mathrm{SiC}+2\,\mathrm{N_2},
\qquad \Delta G_c=\Delta G_c^\circ+2RT\ln x .
\]

Nitrogen is now a product, so its term is positive. Carbide formation is driven forward when \(\Delta G_c<0\). With \(K_c=e^{-\Delta G_c^\circ/RT}\), the nitride is stable against carbide, in the presence of carbon, when

\[
x>x_c=K_c^{1/2}. \tag{7}
\]

Take the round values \(\Delta H_c^\circ=530\) kJ/mol and \(\Delta S_c^\circ=310\) J/(mol K). At 1650 K, \(\Delta G_c^\circ=530-511.5=18.5\) kJ/mol, and

\[
x_c=\exp\left(-\frac{18.5}{2\times13.719}\right)=0.51 .
\]

At least 0.51 bar of nitrogen is needed. The requirement is 0.28 bar at 1600 K and 0.90 bar at 1700 K.

Adding the carbide reaction to (1) cancels both the nitride and the nitrogen:

\[
3\,\mathrm{SiO_2}+9\,\mathrm C\rightarrow3\,\mathrm{SiC}+6\,\mathrm{CO},
\qquad y_{\mathrm{SiC}}=(KK_c)^{1/6}. \tag{8}
\]

This limit is 0.198 bar at 1650 K, whatever the nitrogen pressure. Since \(K_c^{1/6}=x_c^{1/3}\), it equals \(k x_c^{1/3}\): the horizontal carbide line meets the cube-root line at \(x=x_c\).

At 0.3 bar of nitrogen, for example, the nitride limit is 0.166 bar. Between 0.166 and 0.198 bar of CO, silica can form carbide but not nitride. This comparison leaves out silicon oxynitride; with the trial energy used in part (g), the oxynitride would be the stable solid throughout this range, though narrowly: it gives way to carbide below 0.162 bar of CO, and a value of \(g\) less negative by 1 kJ/mol moves this boundary into the range. Below 0.166 bar reaction (1) is permitted too, but its product is unstable towards carbide as long as carbon remains. Formula (3) still describes reaction (1) there; it no longer describes the formation of a stable product.

This restricts the gain from heating found in (c). In the reactor of part (e) at 1700 K and a total of 1 bar, suppose that the nitrogen pressure were 0.899 bar, the least that protects the nitride. The CO pressure from (3) would be \(0.389\times0.899^{1/3}=0.376\) bar, and the sum would be 1.27 bar. To bring the total down to 1 bar, both pressures must be lower, because they rise and fall together in (3). The nitrogen pressure then lies below the carbide limit. At 1650 K the same reactor has 0.773 bar of nitrogen, above the 0.51 bar required.

**(g) Silicon oxynitride, Si2N2O, may form between silica and nitride. Suppose that**

\[
\mathrm{Si_3N_4}+\mathrm{SiO_2}\rightarrow2\,\mathrm{Si_2N_2O}
\]

**has standard Gibbs energy \(g<0\). Find the CO limits of the two steps, for a nitrogen pressure above the carbide limit.**

*Solution.* Call this reaction D. Half the sum of (1) and D is

\[
2\,\mathrm{SiO_2}+3\,\mathrm C+\mathrm{N_2}\rightarrow\mathrm{Si_2N_2O}+3\,\mathrm{CO},
\]

with standard Gibbs energy \((\Delta G^\circ+g)/2\). At equilibrium

\[
\tfrac12(\Delta G^\circ+g)+3RT\ln y-RT\ln x=0
\quad\Rightarrow\quad
y_1=k\,e^{-g/6RT}\,x^{1/3}. \tag{9}
\]

For the second step, take (1) minus three times D, and halve the result:

\[
3\,\mathrm{Si_2N_2O}+3\,\mathrm C+\mathrm{N_2}\rightarrow2\,\mathrm{Si_3N_4}+3\,\mathrm{CO},
\]

with standard Gibbs energy \((\Delta G^\circ-3g)/2\). In the same way,

\[
\tfrac12(\Delta G^\circ-3g)+3RT\ln y-RT\ln x=0
\quad\Rightarrow\quad
y_2=k\,e^{g/2RT}\,x^{1/3}. \tag{10}
\]

Both exponents are one third, as the electron count in (a) requires. Since \(g<0\), \(y_1\) lies above the limit (3) and \(y_2\) below it.

For a trial value \(g=-20\) kJ/mol at 1650 K, the factors on (3) are \(e^{20/82.3}=1.275\) and \(e^{-20/27.4}=0.482\). At 1 bar of nitrogen, silica starts to turn into oxynitride below 0.315 bar of CO, and oxynitride turns into nitride below 0.119 bar. Between 0.119 and 0.247 bar, reaction (1) taken by itself has a driving force, yet the stable solid is the oxynitride. If pure nitride is wanted at equilibrium, the limit that counts is \(y_2\). The states found in part (e), where silica and nitride coexist, are then not the final equilibrium, because these two solids react to form oxynitride. The cube root survives; for this trial value of \(g\) the prefactor is roughly halved. The value of \(g\) is poorly known, since tabulated data for the oxynitride and the nitride disagree widely, and the factor depends on it exponentially: it is near one for \(g\) close to zero and \(e^{-100/27.4}=0.026\) for \(g=-100\) kJ/mol.

**(h) Which neglected effects matter most for these numbers, and how does the model compare with a real furnace?**

*Solution.* An error \(\delta\) in \(\Delta H^\circ\) changes the limit by the factor \(e^{-\delta/6RT}\). For \(\delta=\pm50\) kJ/mol, about 4 % of \(\Delta H^\circ\), this is a factor of 1.84 down or up. The prefactor is thus much less certain than the exponent.

The carbide limit is more sensitive still. If the error lies in the enthalpy of the nitride, it enters the carbide reaction with the opposite sign and multiplies \(x_c\) by \(e^{\delta/2RT}\). At 1650 K, \(\delta=+20\) kJ/mol raises the nitrogen requirement from 0.51 to 1.06 bar, and the nitride would no longer be stable in the reactor of part (e) at a total of 1 bar. The model values therefore cannot settle by themselves whether nitride or carbide is obtained near 1 bar.

Gas imperfection is small. Replace each pressure by a fugacity \(p\,e^{BP/RT}\), with one virial coefficient \(B=30\) cm³/mol for all pairs of molecules. Equation (2) gains \((6-2)BP\), so \(\ln y_{\max}\) shifts by \(-2BP/3RT\). At 8 bar of nitrogen the shift is \(-0.12\) %. The volume change of the solids, taken as \(\Delta V=-70\) cm³/mol, adds \(\Delta V(P-p^\circ)\) to \(\Delta G\) and shifts the limit by \(+0.06\) %.

Two minor gases can be estimated at the CO limit for 1 bar of nitrogen:

- For \(\mathrm{SiO_2+C\rightarrow SiO+CO}\), with 670 kJ/mol and 330 J/(mol K), the SiO pressure is \(K_{\mathrm{SiO}}/y=4.3\times10^{-4}\) bar.
- For \(\mathrm{C+CO_2\rightarrow2\,CO}\), with 170 kJ/mol and 175 J/(mol K), the CO2 pressure is \(y^2/K_{\mathrm{CO_2}}=1.1\times10^{-5}\) bar.

Both are below 1 % of the CO pressure. If the reaction passes through SiO gas that stays at its equilibrium pressure over silica and carbon, (3) is unchanged, because \(\Delta G\) depends on the initial and final substances and not on the path. A gas stream can, however, carry SiO away. Silicon is then lost, and if the SiO pressure at the grains falls to a fraction \(\sigma\) of its equilibrium value \(K_{\mathrm{SiO}}/y\), the step \(3\,\mathrm{SiO}+3\,\mathrm C+2\,\mathrm{N_2}\rightarrow\mathrm{Si_3N_4}+3\,\mathrm{CO}\), whose constant is \(K/K_{\mathrm{SiO}}^3\), stops at \(y=k\,x^{1/3}\sigma^{1/2}\), below the limit (3).

In practice, silica powder mixed with carbon is heated in flowing nitrogen near atmospheric pressure, at roughly 1700 K. The example at 1650 K and 1 bar is close to this in temperature and pressure, but in this model the difference of 50 K matters for the product. At 1700 K the model requires 0.90 bar of nitrogen to protect the nitride from carbide while carbon remains. At a total of 1 bar this leaves at most 0.10 bar for CO, well below the limit from (3), so the flow must keep the CO pressure low. A pressure of 8 bar needs a pressure furnace. Two assumptions can fail in a powder bed. One is uniform temperature: the reaction absorbs heat, and by the values in (c), grains at 1600 K instead of 1650 K have a CO limit lower by a factor of 0.62. The other is that the gas has one composition everywhere. CO is made inside the bed and must diffuse out, so its pressure at the grains exceeds that in the gas flowing past that part of the bed. By itself this slows the reaction but does not lower the limit on the gas outside. As the CO pressure in the outside gas is raised towards the limit, the reaction makes less CO, and the difference between inside and outside shrinks. With 1 bar of nitrogen at the grains and a temperature of 1650 K, reaction (1) can still proceed at any outside CO pressure below the limit of 0.247 bar, though slowly when the pressure is close to that value, provided the flow does not draw SiO at the grains appreciably below its equilibrium pressure. A stable oxynitride is different: with the trial value of \(g\), it lowers the limit itself for pure nitride to about half. Under these conditions a faster nitrogen flow or a thinner bed helps by removing CO, while a higher nitrogen pressure raises the limit by its cube root.

Each remedy has a cost. The SiO pressure over silica and carbon varies as \(1/y\), so removing CO can increase the loss of silicon: at 0.05 bar of CO and 1650 K, the SiO pressure in this model is already about 4 % of the CO pressure. If the gas left the bed with this composition, about 8 % of the reacting silicon would be lost, because each silicon atom that becomes nitride releases two CO molecules, while each one lost as SiO releases one. A higher total pressure slows the diffusion of CO out of the bed, in pores wider than the mean free path of the gas, and this can outweigh the gain in the limit.

Numbers in the example were calculated in double precision.
